# The surface field of a Schottky contact and its kT/q correction

## What goes wrong with a sharp depletion edge

Take an n-type semiconductor at 300 K whose bands bend upward by 0.05 eV at a metal contact. The depletion approximation, which removes all electrons up to a sharp edge and none beyond it, gives a surface field 34% above the value that follows from the electrons' thermal distribution. At a bending of 0.5 eV the excess is 2.7%, which looks harmless. But suppose the field is known and the bending is to be read back from it. The depletion formula then returns 0.474 eV in place of 0.500 eV. The missing 0.026 eV is the thermal energy $kT$, and it stays missing as the bending grows, for as long as holes at the contact can be neglected.

The cure is one integration of the Poisson-Boltzmann equation. It gives the surface field in closed form, although the band profile itself has not been found.

## Setting and signs

The semiconductor fills $x>0$ and the metal surface is at $x=0$. Everything depends on $x$ alone. The donors are fully ionized and form a uniform positive background of density $N$; the relative permittivity $\epsilon$ is uniform. The contact is in thermal equilibrium, and the semiconductor is thick enough to have a neutral bulk.

The algebra is in atomic units, where the elementary charge is 1 and Poisson's equation for the potential $\phi$ reads $\phi''=-4\pi\rho/\epsilon$. Let $U(x)$ be the conduction-band edge measured from its bulk value. An electron has charge $-1$, so $U=-\phi$ up to a constant, and

$$U''=\frac{4\pi}{\epsilon}\rho .$$

Positive charge makes $U$ curve upward. The band bending is $U_s=U(0)>0$: the Schottky barrier, measured from the Fermi level, minus the bulk distance from the Fermi level to the conduction band. It is taken as given.

The quantity wanted is $F=-U'$ at the surface, called $F_s$. It is the force on an electron, directed away from the metal. The electric field has the same magnitude and points toward the metal, from the positive donors to the negative charge on the metal surface. I write $T$ for $kT$, an energy, and

$$K=\frac{4\pi N}{\epsilon}$$

for the curvature of the band where no carriers are present.

## First case: the box

Let the charge density be $N$ for $0<x<W$ and zero beyond. Then $U''=K$ inside, and both $U$ and $U'$ vanish at $W$. Integrating inward from $W$ gives

$$U'=-K(W-x),\qquad U=\tfrac12K(W-x)^2 .$$

At $x=0$ this means $U_s=KW^2/2$ and $F_{\rm dep}=KW$. Eliminating $W$,

$$F_{\rm dep}^2=2KU_s .$$

The assumption can be checked against its own solution. Electrons are thermally excluded where $U$ is several times $T$. But $U<T$ wherever

$$W-x<\sqrt{2T/K}=\sqrt2\,L_D,\qquad L_D^2=\frac TK=\frac{\epsilon T}{4\pi N}.$$

Here $L_D$ is the Debye length. Over a strip of about this width the box is declared empty although electrons can enter it easily. The strip has a fixed width, while $W$ grows as $\sqrt{U_s}$. The relative error in the field should therefore fade at strong bending, and the box should be useless when $U_s$ is comparable with $T$.

## Second case: let the electrons in

For a nondegenerate semiconductor the electron density is proportional to $e^{-(E_C-E_F)/T}$, where $E_C$ is the local band edge and $E_F$ the Fermi level. In equilibrium $E_F$ is constant, so only the change of $E_C$ enters. Without holes, neutrality makes the bulk electron density $N$. Hence

$$n=Ne^{-U/T},\qquad U''=K\left(1-e^{-U/T}\right).$$

The right side depends on $x$ through $U$ alone, so multiplication by $U'$ turns both sides into total derivatives. On the left, $U'U''=(U'^2/2)'$. On the right, $(Te^{-U/T})'=-e^{-U/T}U'$, so

$$\left(\tfrac12U'^2\right)'=K\left(U+Te^{-U/T}\right)'.$$

Therefore $U'^2/2-K(U+Te^{-U/T})$ is the same at every $x$. Deep in the bulk $U=U'=0$, and its value there is $-KT$. The exponential equals one in the bulk, not zero, and this is where the correction enters:

$$U'^2=2K\left[U-T+Te^{-U/T}\right].$$

To choose the sign of $U'$, note that the bracket vanishes at $U=0$ and has derivative $1-e^{-U/T}$, which is positive for $U>0$. So the bracket is positive, and $U'\neq0$, wherever $U>0$. Nor can $U$ reach zero at a finite $x$: there $U'$ would vanish too, and the second-order equation with $U=U'=0$ has the single solution $U=0$ everywhere, contrary to $U_s>0$. Thus $U'$ keeps one sign, and decay into the bulk makes it negative. At the surface,

$$F_s^2=2K\left[U_s-T\left(1-e^{-U_s/T}\right)\right].$$

This is exact for the stated model without holes.

### Limit of strong bending

For $U_s\gg T$ the exponential can be dropped:

$$F_s^2\simeq2K(U_s-T).$$

In SI units, with potential drop $V_s=U_s/q$ and electric field $E_s$, the same statement is

$$E_s^2\simeq\frac{2qN}{\epsilon\epsilon_0}\left(V_s-\frac{kT}{q}\right).$$

This is the $kT/q$ correction. Dividing by the box result and expanding the square root,

$$\frac{F_s}{F_{\rm dep}}\simeq\sqrt{1-\frac T{U_s}}=1-\frac T{2U_s}-\frac{T^2}{8U_s^2}-\dots$$

The relative error in the field fades as $T/(2U_s)$, as expected. The shift in energy does not fade; it tends to $T$.

### Limit of weak bending

For $U_s\ll T$, put $u=U_s/T$ and expand $e^{-u}=1-u+u^2/2-u^3/6+\dots$. The constant and linear terms cancel:

$$F_s^2=2KT\left(\frac{u^2}2-\frac{u^3}6+\dots\right)=\frac{U_s^2}{L_D^2}\left(1-\frac{U_s}{3T}+\dots\right),$$

where $K/T=1/L_D^2$ was used. Taking the root,

$$F_s=\frac{U_s}{L_D}\left(1-\frac{U_s}{6T}+\dots\right).$$

The leading term is linear Debye screening. The box gives $\sqrt{2KU_s}$ instead, too large by the factor $\sqrt{2T/U_s}$, which diverges as $U_s\to0$. The replacement $U_s\to U_s-T$ fails as well: for $U_s<T$ it makes $F_s^2$ negative. The full bracket covers both limits.

A numerical check at $U_s=0.0005$ eV gives a field 0.9968 times $U_s/L_D$. With $T=0.02585$ eV the expansion predicts $1-0.0005/(6\times0.02585)=0.9968$.

## Where the missing energy sits

The algebra produces $T$, but what in the charge distribution is responsible? The potential drop depends on where the charge is, while the surface field depends on how much there is. Integrating by parts,

$$\int_0^\infty xU''\,dx=\left[xU'\right]_0^\infty-\int_0^\infty U'\,dx=U_s .$$

The boundary term vanishes because $U$ decays as $e^{-x/L_D}$ far inside, by the weak-bending limit. With $f=\rho/N=1-n/N$ for the local charge fraction, $U''=Kf$, so

$$F_s=K\int_0^\infty f\,dx,\qquad U_s=K\int_0^\infty xf\,dx .$$

Now compare with a box holding the same total charge. Its width is $w=\int f\,dx=F_s/K$, and it supports a bending

$$\tfrac12Kw^2=\frac{F_s^2}{2K}=U_s-T\left(1-e^{-U_s/T}\right).$$

The real distribution has the same charge and the same surface field, but a larger bending. Inside $w$ some charge is missing, because electrons have entered. Beyond $w$ an equal amount is present, because electrons have left. Charge has been moved outward, and its first moment has grown. That growth supplies

$$K\left[\int_0^\infty xf\,dx-\frac{w^2}2\right]=T\left(1-e^{-U_s/T}\right).$$

Why does this tend to a constant? The first integral is a first-order equation, $U'$ as a function of $U$ alone. Increasing $U_s$ therefore extends the same curve on the metal side and leaves the soft edge unchanged apart from a translation. Once the added region is empty of electrons, it adds nothing to the difference between the real charge and the box.

There is also a mechanical reading. The electron gas has pressure $P=nT$. From $n=Ne^{-U/T}$,

$$P'=-nU'=nF,$$

so the pressure gradient balances the electrical force on the electrons. Integrated over the layer, that force is $P_b-P_s$ per unit area, directed away from the metal; the subscripts mean bulk and surface. The force on the donors is directed toward the metal and amounts to $N\int F\,dx=NU_s$. The net force on the space charge is

$$\int_0^\infty\rho F\,dx=-\frac{\epsilon}{4\pi}\int_0^\infty U''U'\,dx=\frac{\epsilon F_s^2}{8\pi}.$$

Therefore

$$\frac{\epsilon F_s^2}{8\pi}=NU_s-(P_b-P_s).$$

Since $P_b=NT$ and $P_s=NTe^{-U_s/T}$, this is the first integral again. The correction is the bulk pressure per electron, less what remains at the surface.

## Third case: add the holes

Upward bending that repels electrons attracts holes. The valence edge moves with the conduction edge, and a hole has the opposite charge, so

$$n=n_be^{-U/T},\qquad p=p_be^{U/T}.$$

The product $np=n_bp_b=n_i^2$ is constant, with $n_i$ the intrinsic density. Bulk neutrality requires $n_b-p_b=N$. Inserting $p_b=n_i^2/n_b$ gives $n_b^2-Nn_b-n_i^2=0$, whose positive root is

$$n_b=\frac{N+\sqrt{N^2+4n_i^2}}2 .$$

Poisson's equation is now

$$U''=\frac{4\pi}{\epsilon}\left[N-n_be^{-U/T}+p_be^{U/T}\right].$$

Multiplying by $U'$ and integrating from the bulk as before gives $U'^2/2=(4\pi/\epsilon)\,G(U)$, with

$$G=NU+n_bT\left(e^{-U/T}-1\right)+p_bT\left(e^{U/T}-1\right).$$

The root is chosen by the same argument. Here $G(0)=0$; neutrality gives $G'(0)=N-n_b+p_b=0$; and $G''=(n_be^{-U/T}+p_be^{U/T})/T>0$. So $G'$ and $G$ are positive for $U>0$, and $U$ falls steadily into the bulk. The surface field is

$$F_s^2=\frac{8\pi}{\epsilon}\left[NU_s-n_bT\left(1-e^{-U_s/T}\right)+p_bT\left(e^{U_s/T}-1\right)\right].$$

Setting $p_b=0$ and $n_b=N$ recovers the second case. For weak bending $G\simeq(n_b+p_b)U^2/(2T)$, so

$$F_s\simeq U_s\sqrt{\frac{4\pi(n_b+p_b)}{\epsilon T}},$$

and both carriers screen, as they should.

The strong-bending limit now has two competing terms. For $p_b\ll N$ and $U_s\gg T$, with $p_s=p_be^{U_s/T}$ the surface hole density,

$$F_s^2\simeq2K\left[U_s-T+T\frac{p_s}N\right].$$

Electrons lower the field at given bending and holes raise it. The two cancel when $p_s=N$, that is, at $U_s=T\ln(N/p_b)$. There the depletion formula gives nearly the right field although its charge distribution is wrong at both ends. The $kT/q$ correction alone is here wrong by its own full size, since it subtracts a $T$ that the holes have restored, and beyond this point the exponentially growing hole term dominates the correction.

## Numbers for a model contact

Take $\epsilon=12$, $N=10^{-8}$ Å$^{-3}$, $n_i=10^{-14}$ Å$^{-3}$, a temperature of 300 K and $U_s=0.5$ eV. These are round model parameters. Then $T=0.025852$ eV and $K=1.5079\times10^{-7}$ eV/Å$^2$, so

$$L_D=\sqrt{\frac{0.025852}{1.5079\times10^{-7}}}\ \text{Å}=414\ \text{Å}.$$

The box has width $W=\sqrt{2U_s/K}=2575$ Å and surface field

$$F_{\rm dep}=\sqrt{2(1.5079\times10^{-7})(0.5)}=3.883\times10^{-4}\ \text{eV/Å}.$$

Here $U_s/T=19.3$, so the surface electron term is negligible. Subtracting $T$,

$$F_s=\sqrt{2(1.5079\times10^{-7})(0.474148)}=3.781\times10^{-4}\ \text{eV/Å}.$$

The corresponding electric field is $3.78\times10^6$ V/m. The ratio to the box value is 0.9738; the first-order estimate $1-T/(2U_s)$ gives 0.9741, and the next term in the expansion accounts for nearly all of the difference.

The result was tested against a numerical solution of the second-order equation, with $U$ fixed at the surface and set to zero far inside. That calculation does not use the first integral. Its surface slope agrees with the formula to all seven printed digits, with and without holes. Solving the electron-only case for $U_s-F_s^2/(2K)$ gives 0.025852 eV, which is $T$.

The charge profile gives the same energy by another route. The equal-charge box is 2508 Å wide, 67 Å narrower than $W$. At its edge the electron density is still 55% of the bulk value, so the edge is far from sharp. The extra first moment of the computed charge, multiplied by $K$, is again 0.025852 eV.

Without holes, the errors relative to the numerical field are:

| $U_s$ (eV) | depletion | $U_s\to U_s-T$ |
|---|---:|---:|
| 0.05 | +33.9% | −6.9% |
| 0.10 | +15.7% | −0.4% |
| 0.20 | +7.2% | −0.003% |

The two columns fall at different rates. The depletion error falls only about as $1/U_s$, approaching $T/(2U_s)$ at strong bending; the error of the shifted formula comes from the dropped term $Te^{-U_s/T}$ and falls exponentially. That term is positive, so the shifted formula lies below the exact one.

Holes scarcely matter at 0.5 eV: they raise the field by about 7 parts in a million. Their density reaches $N$ at the surface when $U_s=0.714$ eV. At 0.75 eV,

$$\frac{p_s}N=\exp\left(\frac{0.7500-0.7143}{0.025852}\right)\simeq4.0 .$$

The hole term is then about $4T=0.103$ eV, against an electron shift of $-0.026$ eV. The full field is $4.994\times10^{-4}$ eV/Å, compared with $4.673\times10^{-4}$ eV/Å without holes, an increase of 6.9%. The numerical solution confirms the full value for the classical model. The holes, however, occupy a layer only about $T/F_s\approx52$ Å thick, close to their thermal wavelength (43 Å for mass 1), so quantum confinement is not negligible. With a hard wall at the surface, the hole sheet density in the same potential is lower by about 18% for mass 1 and 38% for mass 0.16. The 6.9% should be read as the classical value, not as a prediction for a real contact. The remaining figures are in the numerical output below.

## How far the result can be trusted

**Statistics.** Boltzmann's law needs carrier densities well below the effective density of states. For electrons of mass 1 this is $N_c=2.51\times10^{-5}$ Å$^{-3}$, so $n_b/N_c\simeq4\times10^{-4}$. To see the size of the error, let $s$ be the kinetic energy and $\mu$ the Fermi level measured from the band edge, both divided by $T$. For small occupation,

$$\frac1{e^{s-\mu}+1}\simeq e^{\mu-s}-e^{2(\mu-s)} .$$

Weighted by the density of states $\sqrt s$, the second term integrates to $2^{-3/2}e^\mu$ times the first. With $e^\mu\simeq n_b/N_c$ this is 0.014%, and direct integration of the Fermi-Dirac distribution gives the same figure.

Full ionization is a cruder assumption. A hydrogenic donor with mass 1 and $\epsilon=12$ lies 0.094 eV below the band edge, and about 3% of the donors are then neutral in the bulk. The energy shift hardly changes, to $1.0004\,T$: the bulk has fewer free electrons, but the neutral donors give up theirs where the band rises, and the two effects cancel to first order.

If the electrons are degenerate, the first integral survives in its pressure form. At constant temperature $dP=n\,d\mu_{\rm loc}$, where $\mu_{\rm loc}=E_F-E_C$ changes by $-dU$. Hence $\int_0^{U_s}n\,dU=P_b-P_s$, and without holes

$$F_s^2=2K\left[U_s-\frac{P_b-P_s}N\right].$$

The thermal energy $T$ is thus the nondegenerate value of a pressure per electron.

**Bias.** An applied voltage removes the common Fermi level, and the equilibrium formula loses its basis. The electron correction survives under a weaker condition: the electron quasi-Fermi level must be flat across the soft edge, and the electron density must be negligible between that edge and the metal. The electron integral is then unchanged, with $U_s$ the bending under bias. The hole term does not follow from this condition, since holes need not share the electrons' quasi-Fermi level.

**Uniform donors.** A cube holding one donor on average has the side $N^{-1/3}\simeq464$ Å in the example, slightly more than $L_D$. The real potential therefore varies from donor to donor within the soft edge, and the smooth background leaves this variation out. For randomly placed, Debye-screened donors its root-mean-square size is $\sqrt{2\pi NL_D}/\epsilon\approx0.24\,T$, about 6 meV. Since the electron density depends exponentially on $U$, the smooth model is not an exact lateral average either. The close numerical agreement tests the solution of the model, not its accuracy for a real contact.

**The surface.** Image forces, interface charge and a nonuniform doping profile are also left out. The image force is not small on the present scale: it lowers the barrier peak by about $\sqrt{F_s/\epsilon}$, which is 0.021 eV at some 28 Å from the metal in the 0.5 eV example. That is nearly as large as $T$, so it must be included when a bending is converted into a barrier height. With a doping $N(x)$ the charge depends on $x$ as well as on $U$, so the right side is no longer a total derivative and the single integration does not close. Fixed charge confined to the plane $x=0$ is milder: it changes the relation between the metal's charge and the field, but the formula still gives the field just inside the semiconductor once $U_s$ there is known.

## Computed results

```
Temperature: 300.0 K
Thermal energy kT: 0.025852 eV
Relative permittivity: 12.0 (dimensionless)
Donor density N: 1.000e-08 angstrom^-3
Intrinsic density n_i: 1.000e-14 angstrom^-3
Bulk hole density p_b: 1.000e-20 angstrom^-3
Band bending U_s: 0.500 eV
U_s/kT: 19.3409 (dimensionless)
Curvature 4 pi N/eps: 1.507927e-07 eV/angstrom^2
Debye length: 414.05 angstrom
Depletion width: 2575.19 angstrom
Equal-charge box width: 2507.74 angstrom
Depletion field: 3.883204e-04 eV/angstrom
Field from formula, with holes: 3.781509e-04 eV/angstrom
Field from BVP, with holes: 3.781509e-04 eV/angstrom
Field from formula, no holes: 3.781483e-04 eV/angstrom
Field from BVP, no holes: 3.781483e-04 eV/angstrom
Main field converted: 3.7815e+06 V/m
BVP/depletion field, no holes: 0.973805 (ratio)
First-order field ratio: 0.974148 (ratio)
Energy shift from BVP field: 0.025852 eV
Soft-edge energy from charge: 0.025852 eV
Electron fraction n/N at box edge: 0.5491
Largest profile error / surface field: 3.8e-10
U_s=0.05 eV: BVP field=9.17046e-05 eV/angstrom; errors: depletion=33.906%, kT-shifted=-6.942%
U_s=0.10 eV: BVP field=1.50083e-04 eV/angstrom; errors: depletion=15.711%, kT-shifted=-0.362%
U_s=0.20 eV: BVP field=2.29181e-04 eV/angstrom; errors: depletion=7.162%, kT-shifted=-0.003%
U_s=0.50 eV: BVP field=3.78148e-04 eV/angstrom; errors: depletion=2.690%, kT-shifted=-0.000%
Weak bending: 0.0005 eV
Weak BVP field / Debye field: 0.99679 (ratio)
Bending where surface p equals N: 0.7143 eV
Hole-test bending: 0.750 eV
Hole-test BVP field: 4.993913e-04 eV/angstrom
Hole-test formula field: 4.993913e-04 eV/angstrom
Hole-test field without holes: 4.673248e-04 eV/angstrom
Effective mass: 1.0 electron masses
Effective density of states: 2.5094e-05 angstrom^-3
Boltzmann density error in bulk: 0.0141%
```
